# MC-PDFT gradient and derivative kink for triplet SiH₂

## Problem

Triplet SiH₂ is described by a restricted high-spin determinant: the closed-shell orbitals are shared by both spins, and two open-shell orbitals $\phi_1,\phi_2$ hold one $\alpha$ electron each. All orbitals are real. The determinant minimises the CASSCF energy $W$ for two electrons in two orbitals. The MC-PDFT energy is

$$E=V_{nn}+\mathrm{Tr}(hD)+J[\rho]+\int e(\rho,\Pi)\,d^3r .$$

With $\Pi=\rho_\alpha\rho_\beta$ and $R=4\Pi/\rho^2$, the model on-top energy density is LSDA exchange to second order in $\zeta$:

$$e=e_0+a\zeta^2,\quad e_0=-C\rho^{4/3},\quad a=-\tfrac29C\rho^{4/3},\quad C=\tfrac34\left(\tfrac3\pi\right)^{1/3}E_ha_0 .$$

Translation sets $\zeta=\sqrt{1-R}$ for $R<1$ and $\zeta=0$ otherwise.

One nuclear coordinate $x$ and one rotation $\kappa$, which mixes a closed-shell orbital $\chi$ with $\phi_1$, are kept. All of the following values are assumed model parameters.

**A cell of volume $w$ =** 2.0 $a_0^3$
- $\rho_\beta$ = 0.050 $a_0^{-3}$
- $\chi$ = 0.15, $\phi_1$ = 0.22, $\phi_2$ = 0.14, each in $a_0^{-3/2}$

**Derivatives at the reference geometry, where $\kappa=0$**
- $g'$ = 0.085 $E_h$, the part of $\partial E/\partial\kappa$ from $h$, $J$ and the on-top energy outside the cell
- $H=\partial^2W/\partial\kappa^2$ = 0.90 $E_h$
- $B=\partial^2W/\partial\kappa\,\partial x$ = 0.12 $E_h/a_0$
- $F=(\partial E/\partial x)_\kappa$ = 0.015 $E_h/a_0$, including basis-function and orthonormality terms

**A point N** where $\phi_1=\phi_2=0$ and $\rho$ = 0.10 $a_0^{-3}$.

Find (a) $dE/dx$, (b) the jump of $\partial e/\partial R$ at N, and (c) its value there after full translation with joins at the assumed model values $R_A$ = 0.90 and $R_B$ = 1.15.

## Solution

### Step 1: on-top potentials

**Predict:** can this determinant reach $R>1$?

No. Substituting $\Pi=\rho_\alpha\rho_\beta$ gives

$$1-R=\left(\frac{\rho_\alpha-\rho_\beta}{\rho}\right)^2\ge0 .$$

In the cell, $\rho_\alpha=\rho_\beta+\phi_1^2+\phi_2^2$ = 0.118 $a_0^{-3}$, so $\rho$ = 0.168 $a_0^{-3}$, $\Pi$ = 0.00590 $a_0^{-6}$ and $R$ = 0.836. On the branch $R<1$,

$$e=-C\left[\tfrac{11}{9}\rho^{4/3}-\tfrac89\Pi\rho^{-2/3}\right].$$

Differentiate with the other variable fixed:

$$v_\rho=\frac{\partial e}{\partial\rho}=-C\left[\tfrac{44}{27}\rho^{1/3}+\tfrac{16}{27}\Pi\rho^{-5/3}\right],\qquad v_\Pi=\frac{\partial e}{\partial\Pi}=\tfrac89C\rho^{-2/3}.$$

The values are $v_\rho$ = −0.715 $E_h$ and $v_\Pi$ = 2.16 $E_ha_0^3$.

### Step 2: the source

**Predict:** which spin density changes when $\chi$ and $\phi_1$ mix?

Both orbitals hold an $\alpha$ electron, so $\rho_\alpha$ is unchanged. The $\beta$ electron follows $\chi\cos\kappa+\phi_1\sin\kappa$. At $\kappa=0$,

$$\frac{d\rho}{d\kappa}=\frac{d\rho_\beta}{d\kappa}=2\chi\phi_1,\qquad \frac{d\Pi}{d\kappa}=2\rho_\alpha\chi\phi_1 .$$

The full source therefore is

$$g=\frac{\partial E}{\partial\kappa}=g'+2w\chi\phi_1\,(v_\rho+\rho_\alpha v_\Pi).$$

The cell contributes −0.0607 $E_h$, and $g$ = 0.0243 $E_h$. It is nonzero: $\kappa$ makes $W$ stationary, not $E$.

### Step 3: one Z-vector solve

**Predict:** how can $d\kappa/dx$ be avoided?

Add the condition $\partial W/\partial\kappa=0$ with a multiplier $z$:

$$L=E+z\,\frac{\partial W}{\partial\kappa}.$$

Along the optimised path $L=E$. Requiring $\partial L/\partial\kappa=0$ gives

$$Hz=-g,\qquad \frac{dE}{dx}=F+zB .$$

The equation for $z$ does not contain $x$. With several parameters, $H$ becomes the CASSCF Hessian over nonredundant parameters, assumed nonsingular, and one solve serves every nuclear coordinate. Here the triplet has a single configuration, so no CI parameter enters.

Numerically, $z$ = −0.0270 and $zB$ = −0.00323 $E_h/a_0$. Hence

$$\frac{dE}{dx}=F-\frac{gB}{H}$$

equals **0.0118 $E_h/a_0$, or 0.605 eV/Å**.

### Step 4: the kink

**Predict:** $e$ is continuous at $R=1$. Is its slope?

At fixed $\rho$, $e=e_0+a(1-R)$ below $R=1$ and $e=e_0$ above. Thus

$$\frac{\partial e}{\partial R}=\begin{cases}-a,&R<1\\0,&R>1.\end{cases}$$

At N, $\rho_\alpha=\rho_\beta$ and $R=1$. The slope is 0.00762 $E_ha_0^{-3}$ from below and zero from above, so the **jump, upper minus lower, is $a$ = −0.00762 $E_ha_0^{-3}$**. The upper branch requires treating $\Pi$ as independent of the product $\rho_\alpha\rho_\beta$.

### Step 5: full translation

Keep $\zeta=\sqrt{1-R}$ below $R_A$ and $\zeta=0$ above $R_B$. Between them use

$$\zeta_{ft}=c_5t^5+c_4t^4+c_3t^3,\qquad t=R-R_B .$$

**Predict:** what fixes the three coefficients?

Match the value and first two derivatives at $R_A$:

$$\zeta_{ft}=\sqrt{1-R_A},\quad \zeta_{ft}'=-\frac{1}{2\sqrt{1-R_A}},\quad \zeta_{ft}''=-\frac{1}{4(1-R_A)^{3/2}} .$$

This linear system gives $c_5$ = −475.61, $c_4$ = −379.47 and $c_3$ = −85.381. The factor $t^3$ makes the value and first two derivatives vanish at $R_B$, so both joins are smooth to second order.

At N, $\zeta_{ft}$ = 0.132 and $\zeta_{ft}'$ = −1.84. The slope now has one value,

$$\frac{\partial e}{\partial R}=2a\,\zeta_{ft}\,\zeta_{ft}',$$

equal to **0.00371 $E_ha_0^{-3}$**. It lies between the two former one-sided slopes. Since $R<R_A$ in the cell of part (a), its on-top potentials are unchanged by full translation.